# Why LO–TO splitting vanishes linearly in a polar monolayer

## The decision at the zone centre

A phonon calculation for a polar monolayer can interpolate the dynamical matrix between a few wavevectors. Near the zone centre one must decide which long-range term to add. With no such term, the longitudinal optical (LO) branch starts flat. With the bulk term, a false gap opens between LO and the transverse optical (TO) branch. The correct term for an isolated sheet closes the gap and gives the LO branch a finite slope.

The notes below separate the short-range forces, the Coulomb field, the electronic screening and the surroundings, and then compare their sizes.

**Assumptions.** The sheet is insulating and harmonic, with a threefold or higher rotation axis and a mirror plane containing that axis. Together these make the in-plane Born charge a single number. It has one in-plane polar doublet, well separated from other modes. Let \(\mathbf u\) be the relative displacement, \(\mu\) the reduced mass, \(eZ^*\) the Born charge and \(A\) the cell area. The in-plane wavevector is \(\mathbf q\), with \(q=|\mathbf q|\), and fields vary as \(e^{i\mathbf q\cdot\mathbf r}\). Electrostatics requires \(q\gg\omega/c\), and treating the layer as a sheet requires \(q\) times its thickness to be small. "Zero wavevector" therefore means the limit extrapolated from this window.

## Contribution 1: short-range forces give no slope

Let \(D(\mathbf q)\) be the Hermitian \(2\times2\) matrix of the doublet, without the macroscopic field. Short-range forces make it analytic in \(\mathbf q\), so it has a Taylor series.

Real force constants require \(D(-\mathbf q)=D(\mathbf q)^*\). The linear term changes sign under \(\mathbf q\to-\mathbf q\), so it must be imaginary. A Hermitian imaginary matrix is antisymmetric, which leaves

\[
D_1=i(\mathbf c\cdot\mathbf q)\begin{pmatrix}0&1\\-1&0\end{pmatrix}.
\]

A rotation leaves this antisymmetric matrix unchanged. Symmetry then requires \(\mathbf c\cdot\mathbf q\) to be unchanged when \(\mathbf q\) turns by the angle of the axis (120° for a threefold one, 90° for a fourfold one), which forces \(\mathbf c=0\). Short-range forces thus start at order \(q^2\), and any linear slope must come from the long-range field.

The same axis makes the two modes degenerate at \(q=0\). Without it, they may differ there for reasons unrelated to the Coulomb field.

## Contribution 2: the field of a polarized sheet

The ionic dipole per area is \(\mathbf P_{\rm ion}=eZ^*\mathbf u/A\). First leave out the electronic response. The bound charge per area is

\[
\sigma=-\nabla\cdot\mathbf P=-i\,\mathbf q\cdot\mathbf P .
\]

A transverse wave has \(\mathbf q\cdot\mathbf P=0\), hence no charge and no field in this limit. For a longitudinal wave, the potential obeys

\[
\left(\partial_z^2-q^2\right)\varphi=-\frac{\sigma}{\varepsilon_0}\delta(z),
\qquad \varphi=\varphi_0e^{-q|z|}.
\]

Across the sheet \(\partial_z\varphi\) jumps by \(-2q\varphi_0\), which must equal \(-\sigma/\varepsilon_0\). So \(\varphi_0=\sigma/(2\varepsilon_0q)\), and

\[
\mathbf E=-i\mathbf q\,\varphi_0
=-\frac{\mathbf q(\mathbf q\cdot\mathbf P)}{2\varepsilon_0q},
\qquad
E_L=-\frac{q}{2\varepsilon_0}P_L .
\]

One power of \(q\) comes from forming charge and another from taking the gradient. The sheet's Coulomb kernel, \(1/(2\varepsilon_0q)\), cancels only one of them. Physically, the charged stripes move apart as the wavelength grows, and their field spreads into the space outside the layer.

**The bulk counterpart.** In a cubic crystal of infinite extent, the charge density is \(\rho=-i\mathbf q\cdot\mathbf P\), now with \(\mathbf P\) per volume, and \(\varphi=\rho/(\varepsilon_0q^2)\). This kernel cancels both powers of \(q\), giving \(E_L=-P_L/\varepsilon_0\). Electrons add \(\varepsilon_0(\varepsilon_\infty-1)E_L\) to \(P_L\), so

\[
E_L=-\frac{P_{\rm ion}}{\varepsilon_0}-(\varepsilon_\infty-1)E_L
\quad\Rightarrow\quad
E_L=-\frac{P_{\rm ion}}{\varepsilon_0\varepsilon_\infty}.
\]

With \(P_{\rm ion}=eZ^*u/\Omega\), where \(\Omega\) is the cell volume, the force \(eZ^*E_L\) adds a constant stiffness:

\[
\omega_{LO}^2-\omega_{TO}^2=\frac{e^2Z^{*2}}{\varepsilon_0\varepsilon_\infty\Omega\mu}.
\]

## Contribution 3: electronic screening in the sheet

The sheet's electrons add a dipole per area \(\varepsilon_0\chi E_L\), where \(\chi\) is a length. Then

\[
E_L=-\frac{q}{2\varepsilon_0}\left(P_{\rm ion}+\varepsilon_0\chi E_L\right)
\quad\Rightarrow\quad
E_L=-\frac{qP_{\rm ion}}{2\varepsilon_0(1+rq)},\qquad r=\frac{\chi}{2}.
\]

Insert this into \(-\mu\omega^2u=-\mu\omega_{TO}^2u+eZ^*E_L\), use \(P_{\rm ion}=eZ^*u/A\), and divide by \(-\mu u\):

\[
\boxed{\omega_{LO}^2=\omega_{TO}^2+\frac{Sq}{1+rq}},
\qquad S=\frac{e^2Z^{*2}}{2\varepsilon_0A\mu}.
\]

Here \(\omega_{TO}\) is held at its zone-centre value. Expanding first the fraction and then the square root gives

\[
\omega_{LO}=\omega_{TO}+\frac{S}{2\omega_{TO}}q
-\left(\frac{Sr}{2\omega_{TO}}+\frac{S^2}{8\omega_{TO}^3}\right)q^2+\dots
\]

The slope is \(S/(2\omega_{TO})\) in every in-plane direction. Since \(q=|\mathbf q|\), the branch has a cusp at the centre. Screening does not change the initial slope, because \(1+rq\to1\): at long wavelength the field lies mostly outside the sheet. Screening first enters at order \(q^2\), where the short-range forces also contribute.

## The same result from a sum over dipoles

The field of a dipole falls as \(1/r^3\), where \(r\) in this paragraph means distance. Summed over a plane, its magnitude behaves as \(\int r\,dr/r^3\) at large distance, which converges. The limit \(q\to0\) may therefore be taken inside the sum, and symmetry makes it equal for L and T. A second-order expansion of the phase adds a factor \(q^2r^2\), and the sum then grows as \(q^2\int dr\). The oscillating phase cuts it off near \(r\sim1/q\), leaving a term of order \(|q|\).

In three dimensions the corresponding integral is \(\int r^2dr/r^3\), which does not converge absolutely. The result depends on how the wave arranges the distant dipoles, so L and T can keep different limits.

Direct sums confirm this, in Gaussian units with lattice constant 1. For a square lattice, L and T share the limit 4.517. Their difference divided by \(q\), extrapolated from \(q=0.05\) and \(0.1\), is 6.283, against \(2\pi\) from the sheet field. For a simple cubic lattice, extrapolation from \(q=0.3\) and \(0.6\) gives 4.189 for T and \(-8.379\) for L. The difference is 12.568, against \(4\pi=12.566\).

**Local fields.** The boxed law can also be obtained from polarizable ions. Let each site have bare charge \(Z\) and polarizability \(\alpha\), and let \(F\) be the field sum per unit dipole. The site dipole satisfies \(p=Zu+\alpha Fp\), so the force is

\[
ZFp=\frac{Z^2F}{1-\alpha F}\,u .
\]

To leading order \(F_T=F_0\) and \(F_L=F_0-s\), with \(s=2\pi q/A\). Writing \(g=1-\alpha F_0\), the extra longitudinal stiffness is

\[
Z^2\left[\frac{F_0}{g}-\frac{F_0-s}{g+\alpha s}\right]
=Z^2\frac{s(\alpha F_0+g)}{g(g+\alpha s)}
=\left(\frac{Z}{g}\right)^2\frac{s}{1+\alpha s/g},
\]

because \(\alpha F_0+g=1\). Local fields thus turn \(Z\) into \(Z^*=Z/g\) and fix \(r=2\pi\alpha/(Ag)\), without changing the form of the law. For \(\alpha=0.15\) and \(q=0.05\), the stiffness computed from the lattice sums is 0.996 of this prediction. It is only 0.869 of the prediction with screening omitted.

## From one sheet to the bulk

Stack identical sheets at spacing \(d\), moving in phase. A sheet \(n\) layers away contributes its macroscopic field reduced by \(e^{-qd|n|}\). The geometric series is

\[
C=1+2\sum_{n=1}^{\infty}e^{-nqd}
=\frac{1+e^{-qd}}{1-e^{-qd}}=\coth\frac{qd}{2}.
\]

The out-of-plane fields from above and below cancel. Replacing \(q\) by \(qC\) in the boxed law, and using \(qC\to2/d\) as \(q\to0\), gives

\[
\omega_{LO}^2-\omega_{TO}^2\to\frac{2S/d}{1+\chi/d}
=\frac{e^2Z^{*2}}{\varepsilon_0Ad\,\mu\,(1+\chi/d)} .
\]

This has the form of the bulk result, with \(\Omega=Ad\) and \(\varepsilon_\infty=1+\chi/d\), provided \(Z^*\), \(\chi\) and \(\omega_{TO}\) are those of a sheet inside the stack. Close neighbours also exert short-range local fields, which the sum over \(e^{-qd|n|}\) omits. In the lattice model above, \(F_0\) drops from 4.517 to 4.189 at \(d=1\). For \(\alpha=0.15\) this lowers \(Z^*/Z\) from 3.10 to 2.69, and the values of an isolated sheet would overestimate the bulk squared splitting by 18%. As \(q\) falls, each sheet's field weakens as \(q\), but the number of sheets within reach grows as \(1/q\).

The formula also answers the opening question for repeated cells. Sheets separated by a period \(L\) give a false squared splitting \(2S/(L+\chi)\) at \(q\to0\). It decreases only slowly with added vacuum, so the Coulomb interaction between the copies has to be removed.

A film of \(N\) layers runs out of neighbours. When \(qNd\ll1\), all layers feel one another fully and \(C\to N\). The slope is then \(N\) times that of one sheet, provided also that \(Nrq\ll1\), so that screening stays weak.

## Numbers for an InP-like sheet

Take the following model inputs, chosen roughly in the regime of indium phosphide and then treated as exact: cubic lattice constant 0.587 nm, \(Z^*=2.5\), \(\varepsilon_\infty=9.6\), \(\hbar\omega_{TO}=38.0\) meV and \(\mu=24.39\) u. The monolayer is one idealized In–P double layer that keeps these bulk properties. Its area is \(A=0.1492\) nm² and its spacing \(d=0.3389\) nm, so

\[
\chi=d(\varepsilon_\infty-1)=2.915\ \text{nm},\qquad r=1.457\ \text{nm}.
\]

The definition of \(S\) gives \(\hbar^2S=649.5\) meV² nm. For the bulk,

\[
\frac{2\hbar^2S}{d+\chi}=\frac{1299}{3.254}=399.2\ \text{meV}^2,
\qquad
\hbar\omega_{LO}=\sqrt{38.0^2+399.2}=42.9\ \text{meV},
\]

a splitting of 4.93 meV. For the monolayer, the slope is

\[
\frac{649.5}{2\times38.0}=8.55\ \text{meV nm},
\]

or 13.0 km/s as a group velocity. At \(q=0.1\) nm⁻¹,

\[
\hbar\omega_{LO}=\sqrt{38.0^2+\frac{64.95}{1.1457}}=38.74\ \text{meV}.
\]

The splitting is 0.74 meV, compared with 0.855 meV from the initial slope alone. At \(q=0.01\) nm⁻¹ it is 0.084 meV, close to the linear value.

Films show the crossover at fixed \(q=0.02\) nm⁻¹, in a model with in-plane response only. The splitting is 0.17, 1.28, 3.92 and 4.87 meV for 1, 10, 100 and 1000 layers. Ten layers fall short of ten times the monolayer value chiefly because \(Nrq=0.29\) is no longer small.

A real film also responds out of plane, which matters once it is thick. An isotropic dielectric film with the same inputs has splittings of 0.17, 1.27, 3.79 and 4.49 meV. Its branch ends at the surface-phonon energy, where the film's permittivity equals \(-1\), and so stays below the bulk LO energy.

## Weighing the surroundings and the neglected terms

**Substrate and gate.** Put permittivity \(\varepsilon_b\) below the sheet, and \(\varepsilon_t\) above it up to a perfectly conducting gate at height \(h\). Above the sheet \(\varphi\propto\sinh q(h-z)\), which vanishes at the gate. Gauss's law at the sheet gives

\[
\varepsilon_0q\left[\varepsilon_b+\varepsilon_t\coth(qh)\right]\varphi_0=\sigma,
\qquad
\varphi_0=\frac{\sigma W}{2\varepsilon_0q},\qquad
W=\frac{2}{\varepsilon_b+\varepsilon_t\coth(qh)} .
\]

So \(q\) becomes \(qW\) in the boxed law. Without a gate, \(W=2/(\varepsilon_b+\varepsilon_t)\). A substrate much thicker than \(1/q\), with permittivity 4 at the phonon frequency and vacuum above, lowers the slope from 8.55 to 3.42 meV nm.

With a gate and \(q\to0\), \(\coth(qh)\approx1/(qh)\) and \(W\approx2qh/\varepsilon_t\). The squared splitting becomes \(2Shq^2/\varepsilon_t\), and the linear slope disappears. For a gate 10 nm away in vacuum, the splitting at \(q=0.01\) nm⁻¹ falls from 0.084 to 0.015 meV. The finite slope therefore depends on stray field that can spread freely.

**Terms outside the model.** Their sizes for the free-standing example are:

- Finite thickness: a uniform slab of thickness \(d\) and permittivity \(\varepsilon_\infty\) has a mean field 1.4% weaker than the sheet's at \(q=0.1\) nm⁻¹. This lowers the LO energy by 0.010 meV.
- Short-range dispersion: an assumed TO band width of 3 meV, with a simple sinusoidal band, shifts the energy by about 0.001 meV at the same \(q\). The discreteness of the lattice also adds a \(q^2\) term to the splitting itself. For unscreened rigid ions on the buckled honeycomb it lowers the splitting by about 0.9% at this \(q\), roughly 0.006 meV, which is comparable with the thickness term.
- Retardation: the electrostatic law loses validity near \(q=\omega_{TO}/c=1.9\times10^{-4}\) nm⁻¹. The splitting it predicts there is 0.00165 meV.
- Linewidth: for an assumed width of 0.3 meV, the splitting equals the width at \(q=0.037\) nm⁻¹. Below that, the two branches overlap.

**Beside the real material.** The bulk LO energy of 42.9 meV is close to the measured value for InP, roughly 43 meV. This checks only the combination of bulk inputs that sets the LO energy, not each input separately, and not the sheet. A relaxed InP monolayer would have its own \(Z^*\), \(\omega_{TO}\), \(A\) and \(\chi\). Because the slope varies as \(Z^{*2}\), a 10% larger Born charge raises it by 21% with the other quantities fixed. On a substrate or near a gate, the assumption of empty surroundings fails: a substrate of permittivity 4, much thicker than \(1/q\), removes 60% of the slope, and a perfectly conducting gate removes the linear term. A lightly doped semiconductor gate may instead act as an ordinary dielectric at the phonon frequency, and the linear term then survives with a reduced slope. A graphene gate screens only at wavevectors above the one where its plasmon reaches the phonon energy, about 0.0025 nm⁻¹ for a Fermi energy of 0.2 eV in vacuum. Below that the linear term returns, and near the crossing the phonon and the plasmon couple.

## Numbers as computed

```
LATTICE TESTS (lattice constant 1, Gaussian units)
sheet: (T-L field sum)/q, q->0 = 6.28252; 2 pi = 6.28319
relative shift, cutoff radius 300 -> 400 = 1.2e-04
sheet q=0 limit from T, L, zeta = 4.5168, 4.5168, 4.5168
bulk q->0 field sums T, L = 4.1892, -8.3785
bulk T-L = 12.5677; 4 pi = 12.5664
polarizable sheet, lattice/screened law = 0.9955
polarizable sheet, lattice/unscreened law = 0.8686
polarizable bulk, lattice/macroscopic law = 1.0001
INP-LIKE EXAMPLE (rough inputs)
cubic lattice constant = 0.587 nm; Born charge = 2.5 e
eps_inf = 9.6; TO energy = 38.0 meV
masses In, P = 114.818, 30.974 u
reduced mass = 24.39 u
cell area = 0.1492 nm^2; cell volume = 0.05057 nm^3
layer spacing d = 0.3389 nm; chi = 2.915 nm; r = 1.457 nm
S = 649.5 meV^2 nm; bulk squared splitting = 399.2 meV^2
bulk LO = 42.93 meV; bulk splitting = 4.93 meV
monolayer LO slope = 8.55 meV nm = 12.98 km/s
q = 0.001 nm^-1: monolayer LO = 38.009 meV, splitting = 0.0085 meV
q = 0.010 nm^-1: monolayer LO = 38.084 meV, splitting = 0.0841 meV
q = 0.050 nm^-1: monolayer LO = 38.396 meV, splitting = 0.3962 meV
q = 0.100 nm^-1: monolayer LO = 38.739 meV, splitting = 0.7387 meV
q = 0.300 nm^-1: monolayer LO = 39.744 meV, splitting = 1.7438 meV
film of 1 layers, q = 0.02 nm^-1: splitting = 0.166 meV
film of 10 layers, q = 0.02 nm^-1: splitting = 1.279 meV
film of 100 layers, q = 0.02 nm^-1: splitting = 3.916 meV
film of 1000 layers, q = 0.02 nm^-1: splitting = 4.871 meV
film of 1000 layers, q = 0.1 nm^-1: splitting = 4.929 meV
SURROUNDINGS AND NEGLECTED EFFECTS
slope on substrate of permittivity 4 = 3.42 meV nm
gate at 10 nm, q = 0.01 nm^-1: splitting = 0.0154 meV
gated splitting ratio on doubling small q = 3.996
light-cone wavevector = 1.93e-04 nm^-1
electrostatic splitting there = 0.00165 meV
rough linewidth = 0.3 meV, equalled at q = 0.0372 nm^-1
finite thickness at q = 0.1 nm^-1: field change = -1.41 %
finite thickness at q = 0.1 nm^-1: LO shift = -0.0103 meV
rough TO band width = 3.0 meV; shift at q = 0.1 nm^-1 = 0.0013 meV
```
